Why a coupled-cluster energy is not an upper bound

**The argument under review**

The manuscript treats six electrons on a six-site Hubbard ring at strong repulsion, U/t = 8, starting from a closed-shell determinant. It reports two energies: −0.368 t from configuration interaction with single and double excitations (CISD), and −3.981 t from restricted coupled cluster with single and double excitations (CCSD). It then reasons as follows. Both methods improve the same determinant with singles and doubles. Both energies are therefore upper bounds to the ground-state energy. The lower one is the better one, and the exact energy is −3.981 t or less.

The CISD half of this is sound. The question is whether the word "both" is justified, and this comment examines it from the definitions. The ring is small enough for full diagonalization, so the conclusion can also be checked against the exact energy of the model.

**Model and reference**

The Hamiltonian is

H = K + U W,
K = −t Σ_{s,σ} (c†_{s+1,σ} c_{s,σ} + c†_{s,σ} c_{s+1,σ}),
W = Σ_s n_{s↑} n_{s↓},

with s running over the six sites of the ring, three electrons of each spin, and U ≥ 0. Energies are in units of the hopping t, so t = 1 in the equations.

K is diagonal in plane waves of momentum 2πk/6, with energies ε_k = −2 cos(2πk/6). These are −2 for k = 0, −1 for k = ±1, +1 for k = ±2 and +2 for k = 3. The reference |0⟩ fills k = 0 and k = ±1 with both spins. Its hopping energy is 2(−2 − 1 − 1) = −8. Each site holds on average half an electron of each spin, and the two spins are uncorrelated in a determinant, so ⟨0|W|0⟩ = 6 · ½ · ½ = 3/2. Hence

⟨0|H|0⟩ = −8 + 3U/2,

which is +4 at U = 8.

**What the variational theorem covers**

Let Φ be a normalized state, and expand it in the orthonormal eigenstates of H with coefficients c_n and energies E_n ≥ E0. Then

⟨Φ|H|Φ⟩ = Σ_n |c_n|² E_n ≥ E0 Σ_n |c_n|² = E0.

The proof needs the same state on both sides of H, because that is what produces the non-negative weights |c_n|². CISD minimizes ⟨Φ|H|Φ⟩ over normalized combinations of the reference, singles and doubles, so its energy is covered by the theorem.

**What CCSD computes**

Coupled cluster writes the state as |χ⟩ = e^T|0⟩, where T excites electrons from occupied to empty orbitals. In CCSD, T = T1 + T2 contains single and double excitations. Its amplitudes are fixed by projection:

⟨μ|e^{−T} H e^T|0⟩ = 0 for every single and double excitation μ,
E_CC = ⟨0|e^{−T} H e^T|0⟩.

Nothing has been minimized.

On this ring the singles drop out. H conserves total momentum, and the reference has total momentum zero. Moving one electron from k = 0, ±1 to k = ±2, 3 changes the total momentum, and the change is not a multiple of 6. If T2 conserves momentum and T1 = 0, the singles equations are therefore satisfied automatically. The solution discussed here is of this kind: it starts from T = 0 at U = 0 and is followed continuously as U grows. A diagnostic built on the size of T1 reads zero along this whole solution, whatever the error of the energy.

The energy expression simplifies. Every term of T raises the excitation level, so T acting on any state produces no component along the reference: ⟨0|T = 0. Expanding the exponential gives ⟨0|e^{−T} = ⟨0|, and so

E_CC = ⟨0|H|χ⟩.

The state on the left is the reference and the state on the right is χ. The proof of the bound does not apply, since the products of two different sets of coefficients need not be positive.

H changes the orbitals of at most two electrons, so ⟨0|H reaches no further than double excitations. With T1 = 0,

E_CC = ⟨0|H|0⟩ + ⟨0|H T2|0⟩.

The energy is linear in the amplitudes. If they come out too large in the direction that couples to the reference, the energy comes out too low, and no normalization factor holds it back.

**A two-state illustration**

Take two states with

⟨0|H|0⟩ = 0, ⟨0|H|1⟩ = ⟨1|H|0⟩ = g, ⟨1|H|1⟩ = Δ,

where g is real and nonzero, and let |χ⟩ = |0⟩ + x|1⟩. The two candidate energies are

projected: ⟨0|H|χ⟩ = g x,
expectation value: ⟨χ|H|χ⟩/⟨χ|χ⟩ = (2 g x + Δ x²)/(1 + x²).

The second is bounded below by the lower eigenvalue for every x. The first can be made as negative as one likes by choosing x. What restrains it is the equation for x. Here T|0⟩ = x|1⟩ and T|1⟩ = 0, so ⟨1|e^{−T} = ⟨1| − x⟨0|, and the projection onto |1⟩ reads

0 = ⟨1|H|χ⟩ − x ⟨0|H|χ⟩ = g + Δ x − g x².

Multiplying by g and writing E = g x gives

E² − Δ E − g² = 0,

which is the eigenvalue equation of the 2 × 2 matrix. In this example T contains every possible excitation, and the projected energy is exact. The quality of a projected energy thus rests entirely on the amplitude equations. When excitations are missing from T, those equations are approximate, and the form g x offers no protection.

**The same point in matrix language**

Define H̄ = e^{−T} H e^T. This is a similarity transformation, so H̄ has the same eigenvalues as H. The number E_CC is its diagonal element in the reference. For a Hermitian matrix, a diagonal element is an expectation value and cannot lie below the lowest eigenvalue. But H̄ is not Hermitian, because e^T is not unitary.

The asymmetry is easy to see at U = 8. The CCSD equations set the doubles part of the reference column, ⟨μ|H̄|0⟩, to zero. The corresponding part of the reference row, ⟨0|H̄|μ⟩, has norm 5.81 t. The lowest eigenvalue of H̄ is −2.048 t, equal to the exact ground-state energy, while its reference diagonal element is −3.981 t.

This settles the manuscript's claim. The exact energy is not at or below −3.981 t. It lies 1.933 t above that value.

**An exact expression for the error**

The CCSD equations remove the singles and doubles from H̄|0⟩. What remains is

e^{−T} H e^T|0⟩ = E_CC|0⟩ + |R⟩,

where |R⟩ contains triple and higher excitations. Multiplying by e^T from the left gives

H|χ⟩ = E_CC|χ⟩ + e^T|R⟩.

Project this on the exact ground state Ψ, using ⟨Ψ|H = E0⟨Ψ|:

E0⟨Ψ|χ⟩ = E_CC⟨Ψ|χ⟩ + ⟨Ψ|e^T|R⟩.

If ⟨Ψ|χ⟩ is not zero, division gives

E_CC − E0 = −⟨Ψ|e^T|R⟩ / ⟨Ψ|χ⟩.

Nothing fixes the sign of the right-hand side. If T contains all excitations and all the projections vanish, then R = 0 and the energy is an exact eigenvalue. The same holds for CCSD with two electrons, where no triple excitation exists.

Projecting instead on χ and dividing by ⟨χ|χ⟩ gives

⟨χ|H|χ⟩/⟨χ|χ⟩ = E_CC + ⟨χ|e^T|R⟩/⟨χ|χ⟩.

The left-hand side is an upper bound. The projected energy differs from it by the last term. At U = 8 that term is 4.034 t, so the same CCSD state has two very different energies: −3.981 t by projection and −3.981 + 4.034 = 0.053 t as an expectation value. The exact energy lies between them.

**Why weak coupling can mislead**

For small U the sign of the error can be worked out. Treat K as the unperturbed Hamiltonian and U W as the perturbation. The doubles amplitudes begin at order U.

First find the order of R. K is diagonal in the determinants used here and does not change the excitation level. Its commutator with T is again a double excitation operator and commutes with T. K therefore contributes nothing to R. Triples arise from U[W, T], which is of order U². Quadruples need a second factor of T and are of order U³.

Next find the triples in Ψ. Write Ψ = χ + δ, scaled so that Ψ and χ have the same reference coefficient, namely 1. From (H − E0)Ψ = 0 and the equation for H|χ⟩,

(H − E0)|δ⟩ = −(H − E0)|χ⟩ = −(E_CC − E0)|χ⟩ − e^T|R⟩.

By the error formula, E_CC − E0 is R, of order U², times excited components of Ψ, which vanish at U = 0, so it is at least of order U³. The leading source on the right is therefore the triples part of R, and δ begins at order U². For a triply excited determinant q, let D_q > 0 be its hopping energy minus that of the reference. To leading order H − E0 acts on it as D_q, hence

D_q δ_q = −R_q, or δ_q = −R_q/D_q.

With T1 = 0 the state χ contains even excitation levels and no triples, so Ψ_q = δ_q.

Now insert this in the error formula. To leading order ⟨Ψ|χ⟩ = 1, and ⟨Ψ|e^T|q⟩ = Ψ_q. The quadruples in R are of order U³ and meet quadruples in Ψ of order U², so they enter no earlier than order U⁵. On this ring the U⁵ term is absent: the substitution c_{s↓} → (−1)^s c†_{s↓} turns H at U into H at −U plus a constant and leaves the reference and the excitation levels unchanged, so the error is even in U and the quadruples first enter at order U⁶. The result is

E_CC − E0 ≈ Σ_q R_q²/D_q,

with q running over triples. This is of order U⁴ and cannot be negative. At U = 0.1 the sum gives 9.65 × 10⁻⁹ t, against an actual error of 9.63 × 10⁻⁹ t. Between U = 0.2 and 0.4 the error grows as the power 3.97 of U. The numerical check tests both the formula and the power.

At weak coupling, then, CCSD does lie above the exact energy of this ring. The reason is the sign of one leading term, not a variational principle, and it need not survive when higher terms matter.

**What happens as U grows**

The table gives energies in units of t. The column "⟨H⟩" is the expectation value in the CCSD state, and the last column is CCSD minus exact.

U/t | CISD | CCSD | exact | ⟨H⟩ | error
2 | −5.389 | −5.409 | −5.409 | −5.408 | +0.0005
3 | −4.339 | −4.438 | −4.433 | −4.423 | −0.0050
4 | −3.412 | −3.717 | −3.669 | −3.624 | −0.048
5 | −2.574 | −3.289 | −3.088 | −2.919 | −0.201
6 | −1.799 | −3.199 | −2.649 | −2.133 | −0.550
7 | −1.068 | −3.450 | −2.312 | −1.131 | −1.138
8 | −0.368 | −3.981 | −2.048 | 0.053 | −1.933
10 | 0.969 | −5.538 | −1.664 | 2.472 | −3.874

The CCSD energy crosses the exact one at U/t ≈ 2.39. The two columns to which the variational theorem applies, CISD and ⟨H⟩, stay above the exact energy in every row.

The crossing does not mark the point where CCSD becomes useless. At U = 5 its error is −0.201 t, while CISD is too high by 3.0877 − 2.5744 = 0.513 t. CCSD is still the closer of the two at U = 7. At U = 8 the order is reversed: CCSD is off by −1.933 t and CISD by +1.680 t. Being a bound and being accurate are separate properties, and the manuscript's rule that the lower energy is the better one picks the wrong method at U = 8.

**The case U/t = 8 in detail**

The error formula is linear in R, so it can be split by excitation level:

triples in R: +0.020 t
quadruples and higher in R: −1.953 t
sum: −1.933 t

The triples part still has the sign it has at weak coupling, but the higher part outweighs it by far. This is a division of the error of the CCSD solution. It does not predict what a calculation with triples added to T would give, since the amplitudes would then change.

The excess can also be read from the amplitudes. The exact state obeys E0 = ⟨0|H|Ψ⟩/⟨0|Ψ⟩, which follows from projecting its Schrödinger equation on the reference. Scaled to unit reference coefficient, its energy is therefore ⟨0|H|0⟩ plus a term linear in its doubles, just as in CCSD. The two linear terms are

exact: −2.048 − 4.000 = −6.048 t
CCSD: −3.981 − 4.000 = −7.981 t

Their ratio is 7.981/6.048 = 1.32. Weighted by their coupling to the reference, the CCSD doubles are 32 % too large.

The reference is a poor starting point here. Its weight in the normalized exact state is 0.34, and the largest CCSD amplitude in the plane-wave orbitals is 0.71, which is no small correction. In the normalized CCSD state the weight of the reference is lower still, 0.13.

The expectation value of 0.053 t is a valid bound but a weak one. Placing one electron on each site, three with spin up and three with spin down, gives a determinant with no double occupancy and no average hopping energy. Its energy is zero for every U, which is already a better bound. The CCSD amplitudes were not chosen to minimize ⟨H⟩, so nothing prevents this.

**A warning sign that needs no exact solution**

The exact ground-state energy cannot fall when U is raised. Let U₂ > U₁, and let Ψ₂ be the normalized ground state at U₂. Then

E0(U₂) = ⟨Ψ₂|K + U₁W|Ψ₂⟩ + (U₂ − U₁)⟨Ψ₂|W|Ψ₂⟩ ≥ E0(U₁).

The first term is at least E0(U₁) by the variational theorem. The second is not negative, because W counts doubly occupied sites.

The CCSD energy violates this. It falls from −3.199 t at U = 6 to −3.450 t at U = 7 and keeps falling in the later rows. Since the exact energy cannot fall, the errors of two such energies differ by at least the size of the fall, so at least one of them is wrong by at least half of it. Between U = 6 and U = 7 the fall is 0.251 t, so one error must exceed 0.12 t in size. The check is one-sided: between U = 3 and U = 6 the tabulated CCSD energies rise as they should, although they are already below the exact ones.

**What the manuscript may claim**

The CISD energy supports the statement E0 ≤ −0.368 t at U/t = 8. The CCSD energy supports no inequality in either direction: it lies above E0 at U/t = 2 and below it at U/t = 3. If a bound is wanted from the CCSD state, ⟨χ|H|χ⟩/⟨χ|χ⟩ must be evaluated, as was possible here because the space is small.

These findings concern the restricted reference and the solution connected to U = 0, followed up to U/t = 10. They do not show that CCSD falls below the exact energy in every strongly correlated system. They do show that it can, and one case is enough to refute a claimed bound. The amplitudes used at U/t = 8 were also tested in a separate CCSD code, which accepts them as a solution of its equations and returns the same energy, so the low value belongs to the method and is not a numerical fault.

The inference from −3.981 t to an upper bound should be withdrawn, together with the ranking of methods that rests on it.

Computed values

```
Six-site Hubbard ring, 6 electrons; all energies in units of t
independent doubles amplitudes: 8
CCSD branch followed to U/t = 10.0 (scan limit 10.0)
U/t=0.1: E_CC - E0 = 9.6306e-09 t
U/t=0.1: triples formula = 9.6466e-09 t
power of U in the error between U/t=0.2 and 0.4: 3.973
first crossing E_CC = E0 at U/t = 2.3927
  U/t  reference    CISD       CCSD       exact    <H> in chi  CCSD-exact
  1.0   -6.50000   -6.59980   -6.60108   -6.60116   -6.60106    0.000081
  2.0   -5.00000   -5.38878   -5.40896   -5.40946   -5.40770    0.000501
  3.0   -3.50000   -4.33851   -4.43834   -4.43335   -4.42294   -0.004988
  4.0   -2.00000   -3.41193   -3.71709   -3.66871   -3.62391   -0.048388
  5.0   -0.50000   -2.57437   -3.28881   -3.08771   -2.91859   -0.201099
  6.0    1.00000   -1.79918   -3.19858   -2.64852   -2.13348   -0.550063
  7.0    2.50000   -1.06780   -3.45005   -2.31185   -1.13085   -1.138198
  8.0    4.00000   -0.36779   -3.98078   -2.04813    0.05312   -1.932650
  9.0    5.50000    0.30923   -4.70099   -1.83693    1.28566   -2.864059
 10.0    7.00000    0.96898   -5.53820   -1.66436    2.47189   -3.873837
Detailed case U/t = 8.0
E_CC = -3.980781 t; PySCF energy, same amplitudes = -3.980781 t
exact E0 = -2.048131 t; lowest eigenvalue of Hbar = -2.048131 t
E_CC - E0 = -1.932650 t
  part from triples in R = 0.020423 t
  part from higher excitations in R = -1.953073 t
<H> in chi = 0.053124 t; <H> - E_CC = 4.033905 t
<H> in chi - E0 = 2.101255 t; CISD - E0 = 1.680339 t
largest |amplitude| = 0.7113 (dimensionless)
weight of reference in exact state = 0.3386
weight of reference in chi = 0.1286
overlap of normalized chi with exact state = 0.8792
Hbar reference row, doubles part: norm = 5.8119 t
Hbar reference column, doubles part: norm = 3.0e-15 t
```
